# A comment on the 45-degree heat-spreading rule for narrow strips: verification in Python

```python
"""Test of the 45-degree heat-spreading rule for a long narrow strip.

Result: for slab thickness t much larger than strip width w, resistance times
length has logarithmic coefficient 1/(2*kappa) in the 45-degree rule, but
1/(pi*kappa) in two-dimensional conduction; their ratio is pi/2.
kappa: thermal conductivity; top adiabatic outside the strip; bottom isothermal.
A layer is (thickness, kappa_x, kappa_z, interface resistance below it), and
layers are listed from bottom to top. Dimensionless tests use kappa = 1.
Device calculations use SI units internally.
"""
import numpy as np
from scipy import constants, sparse
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.sparse.linalg import spsolve
from scipy.special import ellipk, ellipkm1

pi = np.pi


def rule_resistance(ratio, tangent=1.0):
    """Rule's kappa*R' at ratio=t/w, for a chosen spreading-angle tangent."""
    return np.log1p(2 * tangent * ratio) / (2 * tangent)


def surface_impedance(q, layers):
    impedance = np.zeros_like(q)
    for thickness, kx, kz, resistance_below in layers:
        impedance = impedance + resistance_below
        k_eff = np.sqrt(kx * kz)
        th = np.tanh(q * thickness * np.sqrt(kx / kz))
        impedance = ((impedance + th / (k_eff * q))
                     / (1 + k_eff * q * impedance * th))
    return impedance


def mean_resistance(width, layers):
    """Mean rise times length per power for uniform strip heating."""
    total = sum(layer[0] for layer in layers)
    lower = min(1e-4 * width / total, 1e-3)
    edges = np.concatenate(([0.0], np.geomspace(lower, pi, 80),
                            pi * np.arange(2, 401)))
    nodes, weights = np.polynomial.legendre.leggauss(12)
    half = np.diff(edges)[:, None] / 2
    middle = (edges[1:] + edges[:-1])[:, None] / 2
    u = middle + half * nodes
    q = 2 * u / width
    integrand = surface_impedance(q, layers) * (np.sin(u) / u)**2
    return 2 * np.sum(half * weights * integrand) / (pi * width)


def slab(ratio):
    return [(ratio, 1.0, 1.0, 0.0)]


def line_response(x, thickness=1.0):
    return -np.log(np.tanh(pi * abs(x) / (4 * thickness))) / pi


def graded_cells(first, length, growth=1.08):
    count = int(np.ceil(np.log1p((growth - 1) * length / first)
                        / np.log(growth)))
    cells = first * growth**np.arange(count)
    return cells * length / cells.sum()


def chain_matrix(conductance):
    diagonal = np.zeros(len(conductance) + 1)
    diagonal[:-1] += conductance
    diagonal[1:] += conductance
    return (np.diag(diagonal) - np.diag(conductance, 1)
            - np.diag(conductance, -1))


def finite_volume_resistance(width, layers, isothermal=False):
    """Independent solution on half of the symmetric cross-section."""
    strip_cells = 20
    first = width / (2 * strip_cells)
    total = sum(layer[0] for layer in layers)
    dx = np.concatenate((np.full(strip_cells, first),
                         graded_cells(first, 6 * total)))
    dz, kx, kz, below = [], [], [], []
    for thickness, k_x, k_z, resistance in reversed(layers):
        cells = graded_cells(first, thickness)
        dz.extend(cells)
        kx.extend([k_x] * len(cells))
        kz.extend([k_z] * len(cells))
        below.extend([0.0] * (len(cells) - 1) + [resistance])
        first = cells[-1] * 1.08
    dz, kx, kz, below = map(np.array, (dz, kx, kz, below))
    half = dz / (2 * kz)
    x_matrix = chain_matrix(2 / (dx[1:] + dx[:-1]))
    z_matrix = chain_matrix(1 / (half[:-1] + half[1:] + below[:-1]))
    z_matrix[-1, -1] += 1 / (half[-1] + below[-1])
    matrix = (sparse.kron(sparse.csr_matrix(x_matrix), sparse.diags(kx * dz))
              + sparse.kron(sparse.diags(dx), sparse.csr_matrix(z_matrix)))
    top = np.arange(strip_cells) * len(dz)
    source = np.zeros(len(dx) * len(dz))
    if isothermal:
        contact = dx[:strip_cells] / half[0]
        added = np.zeros_like(source)
        added[top] = contact
        source[top] = contact
        temperature = spsolve((matrix + sparse.diags(added)).tocsc(), source)
        return 1 / (2 * np.sum(contact * (1 - temperature[top])))
    source[top] = dx[:strip_cells] / width
    temperature = spsolve(matrix.tocsc(), source)
    return np.mean(temperature[top]) + half[0] / width


def line_matrix(nodes, weight, left, right):
    """Linear-element integral; left and right are derivative orders."""
    result = np.zeros((len(nodes), len(nodes)))
    points, weights = np.polynomial.legendre.leggauss(3)
    u = (points + 1) / 2
    for i, h in enumerate(np.diff(nodes)):
        shapes = [np.array([1 - u, u]),
                  np.array([-np.ones(3), np.ones(3)]) / h]
        factor = weights * h / 2 * weight(nodes[i] + h * u)
        result[i:i+2, i:i+2] += np.einsum(
            'ap,bp,p->ab', shapes[left], shapes[right], factor)
    return result


def trapezoid_resistance(log_depth):
    """True conduction between flat ends with adiabatic 45-degree walls.

    Coordinates are s=x/(w/2+z) and y=log(1+2*z/w).
    """
    s = np.linspace(0, 1, 25)
    y = np.linspace(0, log_depth, int(round(24 * log_depth)) + 1)

    def one(v):
        return np.ones_like(v)

    def product(a, b):
        return sparse.kron(sparse.csr_matrix(a), sparse.csr_matrix(b))

    cross = product(line_matrix(s, lambda v: v, 1, 0),
                    line_matrix(y, one, 0, 1))
    matrix = (product(line_matrix(s, lambda v: 1 + v*v, 1, 1),
                      line_matrix(y, one, 0, 0))
              + product(line_matrix(s, one, 0, 0),
                        line_matrix(y, one, 1, 1))
              - cross - cross.T).tocsr()
    indices = np.arange(len(s) * len(y)).reshape(len(s), len(y))
    temperature = np.zeros(indices.size)
    temperature[indices[:, 0]] = 1
    free = indices[:, 1:-1].ravel()
    load = -(matrix @ temperature)[free]
    temperature[free] = spsolve(matrix[free][:, free].tocsc(), load)
    return 1 / (2 * (temperature @ (matrix @ temperature)))


# The rule from its definition, and its logarithmic coefficient.
for ratio in (1.0, 200.0):
    integral = quad(lambda z: 1 / (1 + 2*z), 0, ratio, limit=200)[0]
    assert abs(integral - rule_resistance(ratio)) < 1e-8
rule_slope = (rule_resistance(1e5) - rule_resistance(1e4)) / np.log(10)

# Spectral conduction against finite volumes and the line-source response.
exact_slope = (mean_resistance(1, slab(1e4))
               - mean_resistance(1, slab(1e3))) / np.log(10)
fv_values = [finite_volume_resistance(1, slab(r)) for r in (30.0, 3000.0)]
fv_slope = (fv_values[1] - fv_values[0]) / np.log(100)
assert abs(fv_slope * pi - 1) < 0.01
assert abs(exact_slope * pi - 1) < 1e-5
assert abs(rule_slope / exact_slope - pi/2) < 2e-4
for ratio, value in zip((30.0, 3000.0), fv_values):
    assert abs(value / mean_resistance(1, slab(ratio)) - 1) < 0.01
for ratio in (0.25, 200.0):
    mean_green = 2 * quad(lambda x: (1-x) * line_response(x, ratio),
                          0, 1, epsabs=1e-10, limit=200)[0]
    assert abs(mean_green - mean_resistance(1, slab(ratio))) < 2e-6
odd = np.arange(1, 200, 2)
mode_sum = np.sum(2 * np.exp(-odd * pi * 0.5 / 2) / (pi * odd))
assert abs(mode_sum - line_response(0.5)) < 1e-12

# Additive constants for uniform heating, and the isothermal strip.
mean_constant = pi * mean_resistance(1, slab(1000.0)) - np.log(1000)
assert abs(mean_constant - (np.log(4/pi) + 1.5)) < 2e-6
centre_1000 = 2 * quad(lambda x: line_response(x, 1000.0), 0, 0.5,
                       epsabs=1e-10, limit=200)[0]
centre_constant = pi * centre_1000 - np.log(1000)
assert abs(centre_constant - (np.log(8/pi) + 1)) < 2e-6


def isothermal_resistance(ratio):
    parameter = np.tanh(pi / (4*ratio))**2
    return ellipkm1(parameter) / (2 * ellipk(parameter))


iso_fv = []
for ratio in (1.0, 30.0, 3000.0):
    iso_fv.append(finite_volume_resistance(1, slab(ratio), True))
    assert abs(iso_fv[-1] / isothermal_resistance(ratio) - 1) < 0.02
iso_slope = (iso_fv[2] - iso_fv[1]) / np.log(100)
assert abs(iso_slope * pi - 1) < 0.01
iso_constant = pi * isothermal_resistance(1000.0) - np.log(1000)
assert abs(iso_constant - np.log(16/pi)) < 1e-5

# Separate the wall error from the horizontal-isotherm error.
wedge_3, wedge_6 = trapezoid_resistance(3), trapezoid_resistance(6)
wedge_slope = (wedge_6 - wedge_3) / 3
assert abs(wedge_slope * pi/2 - 1) < 0.005
assert wedge_3 > 3/2 and wedge_6 > 6/2
wall_factor = wedge_slope / exact_slope
isotherm_factor = rule_slope / wedge_slope
assert abs(wall_factor - 2) < 0.01
assert abs(isotherm_factor - pi/4) < 0.005

# The repaired angle is inferred from the conduction slope.
repair_tangent = 1 / (2 * exact_slope)
repaired_slope = (rule_resistance(1e5, repair_tangent)
                  - rule_resistance(1e4, repair_tangent)) / np.log(10)
assert abs(repair_tangent - pi/2) < 1e-4
assert abs(repaired_slope / exact_slope - 1) < 2e-4
crossing = brentq(lambda r: rule_resistance(r)
                  - mean_resistance(1, slab(r)), 0.5, 10)
ratio_points = [1.0, 10.0, 100.0, 1e4, 1e8]
resistance_ratios = [rule_resistance(r) / mean_resistance(1, slab(r))
                     for r in ratio_points]
assert np.all(np.diff(resistance_ratios) > 0)
assert resistance_ratios[0] < 1 < resistance_ratios[-1] < pi/2

# Rough round parameters in the regime of a GaN transistor on SiC.
nm = constants.nano
width, thickness, length = 500*nm, 1e5*nm, 1e6*nm
kappa, line_power, base_temperature = 400.0, 5000.0, 300.0
substrate = [(thickness, kappa, kappa, 0.0)]
double_substrate = [(2*thickness, kappa, kappa, 0.0)]
exact_rise = line_power * mean_resistance(width, substrate)
rule_rise = line_power * rule_resistance(thickness/width) / kappa
centre_rise = line_power / kappa * 2 / width * quad(
    lambda x: line_response(x, thickness), 0, width/2,
    epsabs=1e-16, limit=200)[0]
exact_increment = line_power * mean_resistance(
    width, double_substrate) - exact_rise
rule_increment = (line_power * rule_resistance(2*thickness/width) / kappa
                  - rule_rise)

# A GaN layer and an interface leave the substrate logarithm in place.
gan_thickness, gan_kappa, boundary_resistance = 1000*nm, 150.0, 1e-8
gan_layer = (gan_thickness, gan_kappa, gan_kappa, boundary_resistance)
stack = substrate + [gan_layer]
stack_resistance = mean_resistance(width, stack)
assert abs(finite_volume_resistance(width, stack)
           / stack_resistance - 1) < 0.01
stack_rise = line_power * stack_resistance
stack_increment = line_power * mean_resistance(
    width, double_substrate + [gan_layer]) - stack_rise
assert abs(stack_increment / exact_increment - 1) < 0.01

# Die attach and anisotropy, each checked by finite volumes.
attach_resistance, vertical_kappa = 4e-7, 320.0
attached = [(thickness, kappa, kappa, attach_resistance)]
anisotropic = [(thickness, kappa, vertical_kappa, 0.0)]
changes = []
for layers in (attached, anisotropic):
    resistance = mean_resistance(width, layers)
    assert abs(finite_volume_resistance(width, layers)
               / resistance - 1) < 0.01
    changes.append(line_power * resistance - exact_rise)
attach_change, anisotropy_change = changes

# Conductivity varies as temperature to the power -exponent.
exponent, hot_base = 1.3, 400.0
hot_temperature = base_temperature * (
    1 - (exponent-1) * exact_rise/base_temperature)**(-1/(exponent-1))
transformed = quad(lambda temp: (temp/base_temperature)**(-exponent),
                   base_temperature, hot_temperature)[0]
assert abs(transformed - exact_rise) < 1e-8
conductivity_change = hot_temperature - base_temperature - exact_rise
hot_base_change = exact_rise * ((hot_base/base_temperature)**exponent - 1)

# Finite-length correction against an explicit sum over thermal images.
length_ratio, offset = length/thickness, 1e-4
image = np.arange(4001)
distance = np.sqrt(offset**2 + (2*image)**2)
terms = (length_ratio*np.arcsinh(length_ratio/distance)
         - np.sqrt(length_ratio**2 + distance**2)
         + distance) / (pi*length_ratio)
signs = np.where(image % 2 == 0, 2.0, -2.0)
signs[0] = 1.0
signs[-1] /= 2
image_correction = line_response(offset) - np.sum(signs*terms)
assert abs(image_correction - 1/(pi*length_ratio)) < 1e-5
length_change = -line_power / kappa * image_correction

# Two equal neighbours, and an added ballistic contact resistance. The latter
# is the limit for a strip much narrower than the mean free path; here the strip
# is five times wider, and returning phonons make the true change smaller.
pitch, mean_free_path = 50000*nm, 100*nm
neighbour_change = 2 * line_power / kappa * line_response(pitch, thickness)
diffusive_average = quad(lambda c: c*c/2, -1, 1)[0]
one_way_average = quad(lambda c: c/2, 0, 1)[0]
ballistic_factor = diffusive_average / one_way_average
assert abs(ballistic_factor - 4/3) < 1e-12
ballistic_change = (line_power * ballistic_factor * mean_free_path
                    / (kappa * width))
ev_per_kelvin = constants.k / constants.e

print(f"Rule log coefficient times kappa: {rule_slope:.5f} (no unit)")
print(f"Exact log coefficient times kappa: {exact_slope:.5f} (no unit)")
print(f"Finite-volume coefficient: {fv_slope:.5f} (no unit)")
print(f"Isothermal-strip FV coefficient: {iso_slope:.5f} (no unit)")
print(f"Coefficient ratio, rule/exact: {rule_slope/exact_slope:.5f} (no unit)")
print(f"pi/2: {pi/2:.5f} (no unit)")
print(f"Constant added to ln(t/w), mean: {mean_constant:.5f} (no unit)")
print(f"Constant added, centre: {centre_constant:.5f} (no unit)")
print(f"Constant added, isothermal: {iso_constant:.5f} (no unit)")
print(f"45-degree-wall FE coefficient: {wedge_slope:.5f} (no unit)")
print(f"Factor from adiabatic walls: {wall_factor:.4f} (no unit)")
print(f"Factor from flat isotherms: {isotherm_factor:.4f} (no unit)")
print(f"Coefficient-matching angle: {np.degrees(np.arctan(repair_tangent)):.2f} deg")
print(f"Rule equals exact mean at t/w: {crossing:.3f} (no unit)")
for ratio, value in zip(ratio_points, resistance_ratios):
    print(f"Resistance ratio at t/w={ratio:.0e}: {value:.4f} (no unit)")
print(f"Strip width: {width/nm:.0f} nm")
print(f"Substrate thickness: {thickness/nm:.0f} nm")
print(f"Finger length: {length/nm:.0f} nm")
print(f"Thickness/width: {thickness/width:.0f} (no unit)")
print(f"Substrate conductivity: {kappa:.0f} W/(m K)")
print(f"Line power: {line_power/1000:.1f} W/mm")
print(f"Base temperature: {base_temperature:.0f} K")
print(f"Rule temperature rise: {rule_rise:.2f} K")
print(f"Exact mean temperature rise: {exact_rise:.2f} K")
print(f"Exact centre temperature rise: {centre_rise:.2f} K")
print(f"Rule/exact mean rise: {rule_rise/exact_rise:.4f} (no unit)")
print(f"Rule rise as thermal energy: {rule_rise*ev_per_kelvin:.6f} eV")
print(f"Exact mean as thermal energy: {exact_rise*ev_per_kelvin:.6f} eV")
print(f"Rule increase on doubling t: {rule_increment:.3f} K")
print(f"Exact increase on doubling t: {exact_increment:.3f} K")
print(f"Layered increase on doubling t: {stack_increment:.3f} K")
print(f"GaN thickness: {gan_thickness/nm:.0f} nm")
print(f"GaN conductivity: {gan_kappa:.0f} W/(m K)")
print(f"GaN/SiC boundary resistance: {boundary_resistance*1e9:.0f} m2 K/GW")
print(f"Mean rise with GaN and boundary: {stack_rise:.2f} K")
print(f"Change from GaN and boundary: {stack_rise-exact_rise:+.2f} K")
print(f"Die-attach resistance: {attach_resistance*1e9:.0f} m2 K/GW")
print(f"Change from die attach: {attach_change:+.2f} K")
print(f"Vertical conductivity, anisotropic: {vertical_kappa:.0f} W/(m K)")
print(f"Change from anisotropy: {anisotropy_change:+.2f} K")
print(f"Conductivity temperature exponent: {-exponent:.1f} (no unit)")
print(f"Change from conductivity heating: {conductivity_change:+.2f} K")
print(f"Hotter base temperature: {hot_base:.0f} K")
print(f"Change in rise at hotter base: {hot_base_change:+.2f} K")
print(f"Change from finite finger length: {length_change:+.2f} K")
print(f"Neighbour pitch: {pitch/nm:.0f} nm")
print(f"Change from two neighbours: {neighbour_change:+.2f} K")
print(f"Phonon mean free path: {mean_free_path/nm:.0f} nm")
print(f"Ballistic change, upper (narrow-strip) limit: {ballistic_change:+.2f} K")
print("all tests passed")
```

Output:

```
Rule log coefficient times kappa: 0.49999 (no unit)
Exact log coefficient times kappa: 0.31831 (no unit)
Finite-volume coefficient: 0.31854 (no unit)
Isothermal-strip FV coefficient: 0.31853 (no unit)
Coefficient ratio, rule/exact: 1.57077 (no unit)
pi/2: 1.57080 (no unit)
Constant added to ln(t/w), mean: 1.74156 (no unit)
Constant added, centre: 1.93471 (no unit)
Constant added, isothermal: 1.62786 (no unit)
45-degree-wall FE coefficient: 0.63657 (no unit)
Factor from adiabatic walls: 1.9999 (no unit)
Factor from flat isotherms: 0.7854 (no unit)
Coefficient-matching angle: 57.52 deg
Rule equals exact mean at t/w: 1.385 (no unit)
Resistance ratio at t/w=1e+00: 0.9728 (no unit)
Resistance ratio at t/w=1e+01: 1.1824 (no unit)
Resistance ratio at t/w=1e+02: 1.3126 (no unit)
Resistance ratio at t/w=1e+04: 1.4204 (no unit)
Resistance ratio at t/w=1e+08: 1.4891 (no unit)
Strip width: 500 nm
Substrate thickness: 100000 nm
Finger length: 1000000 nm
Thickness/width: 200 (no unit)
Substrate conductivity: 400 W/(m K)
Line power: 5.0 W/mm
Base temperature: 300 K
Rule temperature rise: 37.46 K
Exact mean temperature rise: 28.01 K
Exact centre temperature rise: 28.78 K
Rule/exact mean rise: 1.3374 (no unit)
Rule rise as thermal energy: 0.003228 eV
Exact mean as thermal energy: 0.002414 eV
Rule increase on doubling t: 4.324 K
Exact increase on doubling t: 2.758 K
Layered increase on doubling t: 2.750 K
GaN thickness: 1000 nm
GaN conductivity: 150 W/(m K)
GaN/SiC boundary resistance: 10 m2 K/GW
Mean rise with GaN and boundary: 54.22 K
Change from GaN and boundary: +26.20 K
Die-attach resistance: 400 m2 K/GW
Change from die attach: +4.28 K
Vertical conductivity, anisotropic: 320 W/(m K)
Change from anisotropy: +3.80 K
Conductivity temperature exponent: -1.3 (no unit)
Change from conductivity heating: +1.79 K
Hotter base temperature: 400 K
Change in rise at hotter base: +12.70 K
Change from finite finger length: -0.40 K
Neighbour pitch: 50000 nm
Change from two neighbours: +7.83 K
Phonon mean free path: 100 nm
Ballistic change, upper (narrow-strip) limit: +3.33 K
all tests passed
```
